Dear Marta,

The density response of your electron channel to a long wave has no single value at zero wavevector and zero frequency. It depends on the ratio of frequency to wavevector with which that point is approached. I derive this dependence below in three, two and one dimensions, and then put numbers to it for a model channel.

These are the premises. Electrons move in $d$ dimensions in a volume $V$ (an area for $d=2$, a length for $d=1$) with periodic boundary conditions. Their energies are $\varepsilon_{\mathbf k}=\hbar^2k^2/2m$, and each $\mathbf k$ holds $g$ states, counting spin and any equivalent valleys. The temperature is zero, so the occupation $f_{\mathbf k}$ is 1 for $k<k_F$ and 0 for $k>k_F$. I write $E_F=\hbar^2k_F^2/2m$ and $v_F=\hbar k_F/m$. The electrons respond independently to a weak potential energy $U$, and I keep the first order in $U$. If their Coulomb repulsion is treated as a Hartree mean field, then $U$ is the sum of the applied potential energy and the Hartree potential energy, and the function below is the response to that sum.

The potential energy has the form
\begin{equation}
U(\mathbf r,t)=U_0\,e^{i\mathbf q\cdot\mathbf r-i\omega t+\eta t},\qquad \eta>0,
\end{equation}
and the response function is defined by $\delta n=\chi_0(q,\omega)\,U$. The factor $e^{\eta t}$ switches the perturbation on from the distant past. I let $V\to\infty$ first, then $\eta\to0^+$, and take the limits in $q$ and $\omega$ last.

\textbf{From the equation of motion to the Lindhard function.} Let $\rho=\rho_0+\delta\rho$ be the one-particle density matrix of one of the $g$ species, with $\rho_0=f(H_0)$. To first order, $i\hbar\,\partial_t\rho=[H,\rho]$ gives
\begin{equation}
i\hbar\,\partial_t\,\delta\rho=[H_0,\delta\rho]+[U,\rho_0].
\end{equation}
The perturbation connects $\mathbf k$ to $\mathbf k+\mathbf q$. Since $\delta\rho$ has the same time dependence as $U$, the left side becomes $\hbar(\omega+i\eta)\,\delta\rho$. The matrix element between $\mathbf k+\mathbf q$ and $\mathbf k$ is therefore
\begin{equation}
\delta\rho_{\mathbf k+\mathbf q,\mathbf k}
=U_0e^{-i\omega t+\eta t}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}
{\hbar(\omega+i\eta)+\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}} .
\end{equation}
Each such element contributes $e^{i\mathbf q\cdot\mathbf r}/V$ times itself to the density. Summing over $\mathbf k$ and over the $g$ species yields
\begin{equation}
\chi_0(q,\omega)=\frac gV\sum_{\mathbf k}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}
{\hbar(\omega+i\eta)+\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}} .
\label{lind}
\end{equation}

\textbf{Reduction to one function of one variable.} At zero temperature $f_{\mathbf k}$ is a step, so I avoid expanding it in $q$. Instead I split the numerator of (\ref{lind}) and replace $\mathbf k$ by $\mathbf k-\mathbf q$ in the second sum. Both sums then carry the same factor $f_{\mathbf k}$:
\begin{equation}
\chi_0=\frac gV\sum_{\mathbf k}f_{\mathbf k}\left[
\frac1{\hbar(\omega+i\eta)+\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}}
-\frac1{\hbar(\omega+i\eta)+\varepsilon_{\mathbf k-\mathbf q}-\varepsilon_{\mathbf k}}\right].
\end{equation}
Now define the scaled quantities
\begin{equation}
\zeta=\frac{\omega+i\eta}{qv_F},\qquad s=\frac{\omega}{qv_F},\qquad
p=\frac{q}{2k_F},\qquad x=\frac{\mathbf k\cdot\mathbf q}{k_Fq}.
\end{equation}
The energy differences are
\begin{equation}
\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}=\hbar qv_F(x+p),\qquad
\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k-\mathbf q}=\hbar qv_F(x-p).
\end{equation}
The bracket depends on $\mathbf k$ through $x$ alone. Let $w(x)\,dx$ be the fraction of the occupied states whose scaled component along $\mathbf q$ lies between $x$ and $x+dx$. A plane cuts the unit ball in a disc of area $\pi(1-x^2)$, and a line cuts the unit disc in a chord of length $2\sqrt{1-x^2}$. In one dimension the occupied interval is filled evenly. After division by the volumes $4\pi/3$, $\pi$ and $2$, this gives for $|x|<1$
\begin{equation}
w_3=\tfrac34(1-x^2),\qquad w_2=\tfrac2\pi\sqrt{1-x^2},\qquad w_1=\tfrac12 .
\end{equation}
With the total density $n$ and the function
\begin{equation}
G(\zeta)=\int_{-1}^{1}\frac{w(x)}{\zeta-x}\,dx ,
\end{equation}
the response is $\chi_0=(n/\hbar qv_F)\,[G(\zeta-p)-G(\zeta+p)]$. Because $\hbar k_Fv_F=2E_F$, we have $1/(\hbar qv_F)=1/(2E_F\cdot2p)$, so
\begin{equation}
\chi_0=\frac{n}{2E_F}\,\frac{G(\zeta-p)-G(\zeta+p)}{2p}.
\label{diff}
\end{equation}
This holds at any $q>0$.

The prefactor is tied to the density of states. At zero temperature the density is proportional to $k_F^d$, hence to $\mu^{d/2}$, where $\mu=E_F$ is the chemical potential. Differentiation gives the density of states at the Fermi energy, per volume and with all $g$ species counted:
\begin{equation}
N(0)=\frac{dn}{d\mu}=\frac{d\,n}{2E_F}.
\label{dos}
\end{equation}

\textbf{The long-wavelength limit at fixed $s$.} Equation (\ref{diff}) contains a centred difference quotient with step $p$. Letting $q\to0$ while $\omega/q$ stays fixed sends $p$ to zero and leaves $s$ alone. Wherever the boundary value $G(s+i0)$ is differentiable, the quotient tends to minus its derivative, and
\begin{equation}
\chi_0\;\longrightarrow\;-\frac{N(0)}{d}\,G'(s+i0).
\label{master}
\end{equation}
What remains is to calculate $G$ in each dimension and to check that it is differentiable at real $s\neq\pm1$.

\emph{Three dimensions.} Write $1-x^2=(1-\zeta^2)+(\zeta-x)(\zeta+x)$ in the numerator and define
\begin{equation}
L(\zeta)=\int_{-1}^1\frac{dx}{\zeta-x}=\ln\frac{\zeta+1}{\zeta-1}.
\end{equation}
The term in $\zeta+x$ integrates to $2\zeta$, so
\begin{equation}
G=\tfrac34\left[(1-\zeta^2)L+2\zeta\right].
\end{equation}
Since $L'=-2/(\zeta^2-1)$, the product $(1-\zeta^2)L'$ equals 2, and
\begin{equation}
G'=\tfrac34\left[-2\zeta L+4\right]=3-\tfrac32\,\zeta L .
\end{equation}
For the boundary value, note that $1/(\zeta-x)$ has a negative imaginary part when $\zeta$ lies in the upper half-plane. As $\zeta$ approaches a point $s$ with $|s|<1$, the argument of the logarithm becomes negative, and its phase tends to $-\pi$. For $|s|>1$ the phase tends to zero. Hence
\begin{equation}
L(s+i0)=\ln\left|\frac{s+1}{s-1}\right|-i\pi\,\theta(1-|s|),
\end{equation}
which is smooth away from $s=\pm1$. Equation (\ref{master}) gives
\begin{equation}
\chi_0^{3D}=-N(0)\left[1-\frac s2\ln\left|\frac{s+1}{s-1}\right|
+\frac{i\pi s}{2}\,\theta(1-|s|)\right].
\label{three}
\end{equation}

\emph{Two dimensions.} Put $x=\cos\varphi$ and extend the integral to the full circle. The same splitting of the numerator gives
\begin{equation}
G=\frac1\pi\int_0^{2\pi}\frac{\sin^2\varphi}{\zeta-\cos\varphi}\,d\varphi
=2(1-\zeta^2)J+2\zeta,\qquad
J=\frac1{2\pi}\int_0^{2\pi}\frac{d\varphi}{\zeta-\cos\varphi}.
\end{equation}
With $u=e^{i\varphi}$ the integral $J$ runs around the unit circle:
\begin{equation}
J=-\frac{2}{2\pi i}\oint\frac{du}{u^2-2\zeta u+1}.
\end{equation}
The poles are $\zeta\pm R$ with $R^2=\zeta^2-1$. Their product is 1, so one lies inside the circle and one outside. Neither can lie on it, since that would require a real $\zeta$ between $-1$ and $1$. I choose the sign of $R$ so that $\zeta-R$ is inside. Its residue is $-1/(2R)$, so $J=1/R$ and
\begin{equation}
G=2(\zeta-R),\qquad G'=2\left(1-\frac{\zeta}{R}\right).
\end{equation}
The choice of sign fixes the boundary values. At $\zeta=i\eta'$ with $\eta'>0$, the condition $|\zeta-R|<1$ selects $R=i\sqrt{1+\eta'^2}$. By continuity $R=i\sqrt{1-s^2}$ for $|s|<1$. For real $|s|>1$ the condition selects the root with the sign of $s$. Equation (\ref{master}) then gives
\begin{equation}
\chi_0^{2D}=\left\{\begin{array}{ll}
\displaystyle -N(0)\left[1+\frac{is}{\sqrt{1-s^2}}\right], & |s|<1,\\
\displaystyle -N(0)\left[1-\frac{|s|}{\sqrt{s^2-1}}\right], & |s|>1.
\end{array}\right.
\label{two}
\end{equation}

\emph{One dimension.} Here $G=\frac12L$ and $G'=-1/(\zeta^2-1)$, so for $s\neq\pm1$
\begin{equation}
\chi_0^{1D}=\frac{N(0)}{s^2-1}.
\label{one}
\end{equation}

\textbf{The three results as one average.} Integrate $-G'=\int w\,(\zeta-x)^{-2}dx$ by parts. In two and three dimensions $w$ vanishes at $x=\pm1$, and the derivative $w'$ supplies a factor $-x$. In one dimension the two end points give the whole result. In each case
\begin{equation}
\chi_0\longrightarrow N(0)\left\langle\frac{\cos\vartheta}{s+i0-\cos\vartheta}\right\rangle ,
\label{avg}
\end{equation}
where the brackets denote the average over directions on the Fermi surface and $\vartheta$ is the angle between velocity and $\mathbf q$. In one dimension the average runs over the two points $\cos\vartheta=\pm1$. The denominator vanishes when $\omega=\mathbf q\cdot\mathbf v$, that is, when an electron at the Fermi surface keeps pace with the wave. Such a direction exists for $|s|\le1$ in two and three dimensions. In one dimension it exists at $|s|=1$, which is why (\ref{one}) is real on both sides of that point.

\textbf{The static limit.} Hold $q$ fixed with $p<1$ and let $\omega\to0$. Then $s\to0$, and (\ref{diff}) tends to its value at $s=0$, because $G(s+i0)$ is continuous for $|s|<1$. Now let $q\to0$. The quotient tends to $-G'(i0)$, which equals $-d$ in each of the three cases above. With (\ref{dos}),
\begin{equation}
\lim_{q\to0}\,\lim_{\omega\to0}\chi_0(q,\omega)=-N(0)=-\frac{dn}{d\mu}.
\label{static}
\end{equation}
This is what local equilibrium demands. A slow potential lowers the local kinetic Fermi energy from $\mu$ to $\mu-U$, and the density changes by $-(dn/d\mu)\,U$.

\textbf{The dynamic limit.} Hold $\omega\neq0$ fixed and let $q\to0$. Now $s$ grows without bound, so the limit at fixed $s$ cannot simply be quoted, and I return to (\ref{diff}). Combining its two fractions under the integral gives, for $|s|>1+p$,
\begin{equation}
\chi_0=\frac{n}{2E_F}\int_{-1}^1\frac{w(x)\,dx}{(s-x)^2-p^2}.
\end{equation}
Since $|x|\le1$, the denominator is at least $(|s|-1)^2-p^2$, which tends to infinity. The integral of $w$ is 1, so $\chi_0$ tends to zero. The rate follows too. The denominator divided by $s^2$ tends to 1 uniformly in $x$, and $2E_F=mv_F^2$, so
\begin{equation}
\frac{\omega^2}{q^2}\,\chi_0\longrightarrow\frac nm,\qquad
\lim_{\omega\to0}\,\lim_{q\to0}\chi_0(q,\omega)=0.
\label{dynamic}
\end{equation}
Newton's law gives the same coefficient. A force $-iqU$ on each electron at rest produces the velocity $qU/(m\omega)$, and the continuity equation turns this into $\delta n=nq^2U/(m\omega^2)$. The density now rises where the potential energy is high, opposite to the static response.

Equations (\ref{static}) and (\ref{dynamic}) show that the two limits do not commute. Equations (\ref{three}), (\ref{two}) and (\ref{one}) show what lies between them: along each ray $\omega=sv_Fq$ with $s\neq\pm1$, the response tends to its own value. The function therefore has no limit at the origin of the $(q,\omega)$ plane, and a statement of the response there needs a value of $s$.

\textbf{What a real wave does in two dimensions.} Your potential is real, $U=U_0\cos\phi$ with $\phi=\mathbf q\cdot\mathbf r-\omega t$. Relabelling the sum in (\ref{lind}) shows that $\chi_0(-\mathbf q,-\omega)=\chi_0(\mathbf q,\omega)^*$. The two exponentials in the cosine thus combine to
\begin{equation}
\delta n=U_0\left[\mathrm{Re}\,\chi_0\,\cos\phi-\mathrm{Im}\,\chi_0\,\sin\phi\right].
\end{equation}
For $0\le s<1$, inserting (\ref{two}) and setting $\sin\delta=s$ with $0\le\delta<\pi/2$ gives
\begin{equation}
\delta n=-\frac{N(0)U_0}{\sqrt{1-s^2}}\cos(\phi+\delta).
\label{lag}
\end{equation}
Since $\phi$ falls with time, the angle $\delta$ is a lag behind the static response. The power absorbed per area is the mean of $\delta n\,\partial_tU$ over a period, with $\partial_tU=\omega U_0\sin\phi$:
\begin{equation}
P=-\tfrac12\,\omega\,U_0^2\,\mathrm{Im}\,\chi_0 .
\label{power}
\end{equation}
It is positive for $0<s<1$. For $s>1$ it vanishes in the long-wavelength limit, because (\ref{two}) is then real.

\textbf{Numbers for a model channel.} Take a two-dimensional semiconductor channel with one valley and two spin states, so $g=2$. Its sheet density is set to $0.05$ nm$^{-2}$, and its isotropic effective mass is assumed to be $0.2$ free-electron masses. The values below belong to this model at zero temperature. The total potential energy has amplitude $U_0=0.1$ meV and wavevector $q=0.01$ nm$^{-1}$.

Counting states in the Fermi disc gives $n=gk_F^2/4\pi$, hence $k_F=\sqrt{2\pi n}=0.560$ nm$^{-1}$ and $p=0.00892$. From (\ref{dos}), $E_F=59.8$ meV and $N(0)=m/\pi\hbar^2=0.835$ eV$^{-1}$\,nm$^{-2}$. The energy that separates the two regimes is $\hbar qv_F=2.14$ meV.

In the static limit the density amplitude is $N(0)U_0/n=0.167$ percent of the sheet density, with the density lowest where $U$ is highest.

At $\hbar\omega=1.2$ meV the ratio is $s=0.562$, below 1. Equation (\ref{two}) gives
\begin{equation}
\frac{\chi_0}{N(0)}=-1-0.679\,i .
\end{equation}
By (\ref{lag}) the density amplitude is $0.202$ percent of the sheet density, and it lags the static response by $34.2$ degrees. By (\ref{power}) the channel absorbs $0.0829$ W\,cm$^{-2}$.

At $\hbar\omega=4$ meV the ratio is $s=1.87$, above 1. Now
\begin{equation}
\frac{\chi_0}{N(0)}=+0.183 ,
\end{equation}
so the density is highest where $U$ is highest, with an amplitude of $0.0305$ percent of the sheet density.

The finite-$q$ expression (\ref{diff}), evaluated at the same $p$, checks the limit. For the lower frequency it gives an imaginary part of $-0.67939$ in units of $N(0)$, against $-0.67933$ from the limit. For the higher frequency it gives $0.18265$ against $0.18264$. At one and the same small wavevector, the change of frequency alone has carried this model channel from a lagging, absorbing response to a lossless one of opposite sign to the static response.

Yours,

Henrik